# Largest Recoil in a Thin Layer: Fréchet Law and Its Cutoff: a program that tests the result

```python
# RESULT UNDER TEST
# An ion crosses a thin random layer. Its recoil energies T follow
#   d(sigma) = C E^-m T^-(1+m) dT.
# Without cuts the largest recoil M obeys the Frechet law
#   P(M <= t) = exp(-(t/s)^-m),  s = (N x C E^-m / m)^(1/m).
# With T <= Tm (kinematic maximum) it is that law conditioned on M <= Tm:
#   P(M <= t) = exp(b - (t/s)^-m),  b = (s/Tm)^m.
# N: atomic density, x: thickness, E: ion energy, a: screening length,
# K: Z1 Z2 e^2/(4 pi eps0), eps: reduced energy. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, expn

rng = np.random.default_rng(12345)

# ---------- example: Al ions in fcc Al ----------
Z = 13
mass_u = 26.98
E = 50e3
x = 10.0
m = 0.5
lam = 0.327                 # customary coefficient of the m = 1/2 power law
lattice = 0.405             # rough lattice constant
threshold = 25.0            # rough displacement threshold
temperature = 300.0
N = 4 / lattice**3
bohr = const.physical_constants['Bohr radius'][0] * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
K = Z * Z * coulomb
a = 0.8853 * bohr / np.sqrt(2 * Z**(2 / 3))
Tm = E                      # equal masses
E_cm = E / 2
eps = a * E_cm / K
C = np.pi / 2 * lam * a**2 * (2 * K / a)**(2 * m)
s = (N * x * C * E**(-m) / m)**(1 / m)
b = (s / Tm)**m


def frechet(t, shape):
    return np.exp(-t**(-shape))


def cut_law(t):
    return np.exp(b - (t / s)**(-m))


def quantile(p):
    return s * (b - np.log(p))**(-1 / m)


# ---------- classical orbits in V = kappa / r^power ----------
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def deflection(p, strength, power):
    """Centre-of-mass angle; strength = kappa / centre-of-mass energy."""
    def radial(u):
        return 1 - strength * u**power - (p * u)**2
    u_max = brentq(radial, 0, 1 / p, xtol=1e-15, rtol=1e-15)
    u = u_max * (1 - nodes**2)
    integral = np.sum(weights * 2 * u_max * nodes / np.sqrt(radial(u)))
    return np.pi - 2 * p * integral


for power in (2, 3):
    for strength in (0.001, 0.002):
        theta = deflection(1.0, strength, power)
        fraction = np.sin(theta / 2)**2
        factor = np.sqrt(np.pi) * gamma((power + 1) / 2) / gamma(power / 2)
        area = np.pi * (factor * strength / 2)**(2 / power)
        area *= fraction**(-1 / power)
        assert abs(area / np.pi - 1) < 5e-3   # small-angle correction

# the constant C belongs to the potential kappa / r^2 with this kappa
kappa = 4 * lam * a * K / np.pi
p_far = 30 * np.sqrt(kappa / E_cm)
T_far = Tm * np.sin(deflection(p_far, kappa / E_cm, 2) / 2)**2
assert abs(N * x * np.pi * p_far**2 / (s / T_far)**m - 1) < 5e-3

# ---------- mean counts by quadrature in the reduced variable ----------


def count_above(T, scattering):
    """Mean number of recoils above T for a scattering function f(u)."""
    low = eps * np.sqrt(T / Tm)
    value = quad(lambda y: scattering(np.exp(y)) * np.exp(-y),
                 np.log(low), np.log(eps), epsabs=1e-13, epsrel=1e-10)[0]
    return N * x * np.pi * a**2 * value


def flat(u):
    return lam


def screened(u):
    L = 1.309
    return L * u**(1 / 3) * (1 + (2 * L * u**(4 / 3))**(2 / 3))**(-1.5)


assert abs(screened(1e5) * 2e5 - 1) < 1e-3    # Rutherford limit
for p in (0.1, 0.5, 0.9):
    assert abs(np.exp(-count_above(quantile(p), flat)) - p) < 1e-7

# ---------- randomly placed atoms: the nearest one gives M ----------


def sample_maxima(shape, upper, trials=20000, atoms=400):
    """Largest recoils in units of s, from a tabulated cross section."""
    logs = np.linspace(-np.log(2 * atoms) / shape, np.log(upper), 40001)
    density = shape * np.exp(-shape * logs)
    below = cumulative_trapezoid(density, logs, initial=0)
    above = below[-1] - below
    nearest = atoms * rng.random((trials, atoms)).min(axis=1)
    return np.exp(np.interp(nearest, above[::-1], logs[::-1]))


def distance(sample, law):
    ordered = np.sort(sample)
    ranks = (np.arange(len(ordered)) + 0.5) / len(ordered)
    return np.max(np.abs(law(ordered) - ranks))


limit = 1.95 / np.sqrt(20000) + 0.001   # sampling noise + finite atom number
free_distances = {}
for shape in (1 / 3, 0.5, 0.8):
    free = sample_maxima(shape, 1e6**(1 / shape))
    free_distances[shape] = distance(free, lambda t: frechet(t, shape))
    assert free_distances[shape] < limit
    grouped = free.reshape(-1, 10).max(axis=1) / 10**(1 / shape)
    assert distance(grouped, lambda t: frechet(t, shape)) < 0.046
cut_sample = s * sample_maxima(m, Tm / s)
d_cut = distance(cut_sample, cut_law)
d_wrong = distance(cut_sample, lambda t: frechet(t / s, m))
gap_law = 1 - np.exp(-b)
assert d_cut < limit
assert d_wrong > 0.05 and abs(d_wrong - gap_law) < limit

# ---------- means ----------
mean_M = Tm * b * np.exp(b) * expn(2, b)      # 1/m = 2
mean_quad = quad(lambda t: 1 - cut_law(t), 0, Tm, points=[s, 10 * s],
                 limit=200)[0]
assert abs(mean_M / mean_quad - 1) < 1e-6
error_M = cut_sample.std() / np.sqrt(len(cut_sample))
assert abs(cut_sample.mean() - mean_M) < 4 * error_M
loss_n = Tm * b * m / (1 - m)
loss_quad = quad(lambda u: N * x * np.pi * a**2 * lam * Tm / eps**2,
                 0, eps)[0]                   # T = Tm (u/eps)^2
assert abs(loss_n / loss_quad - 1) < 1e-8
logs = np.linspace(-20, np.log(1e10), 40001)
partial = trapezoid(-np.expm1(-np.exp(-m * logs)) * np.exp(logs), logs)
assert abs(partial / (1e10**(1 - m) / (1 - m)) - 1) < 1e-3

# ---------- many ions ----------
# Constant E, with the power law used right up to Tm. Slowing lowers the median
# to about 47.7 keV; screened potentials at constant E give median gaps of
# about 1.4 to 1.7 keV.
dose = 1e14                                    # per cm2
side = 30.0
ions = round(dose * 1e-14 * side**2)
gap = Tm / (ions * m * b)
for y in (0.5 * gap, gap, 2 * gap):
    exact = np.exp(-ions * count_above(Tm - y, flat))
    assert abs(exact - np.exp(-y / gap)) < 0.015   # order gap/Tm
median_many = Tm - brentq(
    lambda y: ions * count_above(Tm - y, flat) - np.log(2), 1e-3, 0.5 * Tm)

# ---------- neglected effects ----------
median_screened = brentq(
    lambda T: count_above(T, screened) - np.log(2), 1.0, 0.99 * Tm)


def local_m(T):
    u, h = eps * np.sqrt(T / Tm), 1e-4
    slope = np.log(screened(u * (1 + h)) / screened(u * (1 - h))) / (2 * h)
    return (1 - slope) / 2


speed = np.sqrt(2 * E * const.e / (mass_u * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)
S_e = 8 * np.pi * coulomb * bohr * Z**(1 / 6) * Z * Z
S_e *= speed_ratio / (2 * Z**(2 / 3))**1.5     # Lindhard-Scharff
loss_e = N * x * S_e
depth = (np.arange(1000) + 0.5) / 1000
energy_ratio = 1 - (loss_n + loss_e) / E * depth
s_slow = np.mean(energy_ratio**(-m))**(1 / m)
path_excess = loss_n / E / 4
planes = x * N**(1 / 3)
plane_prob = (1 - np.log(2) / planes)**planes
row = lattice / np.sqrt(2)
channel = np.degrees((np.pi * kappa / (E * row**2))**(1 / 3))
kT = const.k * temperature / const.e

# ---------- output ----------
print(f"Ion energy E = Tm: {E/1e3:.0f} keV; thickness x: {x:.0f} nm")
print(f"Z: {Z}; mass: {mass_u} u; m: {m}; coefficient: {lam}")
print(f"Lattice constant (rough): {lattice} nm; N: {N:.2f} nm^-3")
print(f"Coulomb constant K: {K:.2f} eV nm; screening a: {a:.5f} nm")
print(f"Reduced energy eps: {eps:.4f}")
print(f"Cross-section constant C (m=1/2): {C:.5f} eV nm^2")
print(f"Potential constant kappa: {kappa:.4f} eV nm^2")
print(f"Frechet scale s: {s:.1f} eV; b: {b:.5f}")
print(f"Frechet median, no cut: {s/np.log(2)**(1/m):.1f} eV")
for p in (0.1, 0.5, 0.9):
    print(f"Quantile {p:.1f} with cut: {quantile(p):.1f} eV")
print(f"Largest CDF change by cut, 1-exp(-b): {gap_law:.4f}")
for shape, value in free_distances.items():
    print(f"Simulation distance to Frechet, m={shape:.3f}: {value:.4f}")
print(f"Simulation distance allowed: {limit:.4f}")
print(f"Cut simulation to cut law: {d_cut:.4f}")
print(f"Cut simulation to uncut Frechet: {d_wrong:.4f}")
print(f"Mean largest recoil: {mean_M:.0f} eV")
print(f"Simulated mean: {cut_sample.mean():.0f} +- {error_M:.0f} eV")
print(f"Mean nuclear loss in layer: {loss_n:.0f} eV")
print(f"Share carried by largest recoil: {mean_M/loss_n:.3f}")
print(f"Dose: {dose:.0e} cm^-2; cell side: {side:.0f} nm; ions: {ions}")
print(f"Uncut scale for these ions: {s*ions**(1/m)/1e6:.1f} MeV")
print(f"Mean gap Tm-M, exponential law: {gap:.0f} eV")
print(f"Median M for these ions, power law at constant E: {median_many/1e3:.2f} keV")
print(f"Median gap: {Tm-median_many:.0f} eV; "
      f"exponential law: {gap*np.log(2):.0f} eV")
print("NEGLECTED EFFECTS")
print(f"Median with fitted Thomas-Fermi scattering function: {median_screened:.1f} eV")
for T in (100.0, 1000.0, 10000.0):
    power_tail = 1 - cut_law(T)
    screen_tail = 1 - np.exp(-count_above(T, screened))
    print(f"P(M > {T:.0f} eV): power {power_tail:.4f}, "
          f"screened {screen_tail:.4f}; local m {local_m(T):.3f}")
print(f"Electronic loss in layer: {loss_e:.0f} eV")
print(f"Total mean loss / E: {(loss_n+loss_e)/E:.4f}")
print(f"Rise of s if every ion lost the full mean energy (overstates slowing): {100*(s_slow-1):.1f} %")
print(f"Path lengthening, small-angle formula (about half the true mean at constant E): {100*path_excess:.1f} %")
print(f"Atomic planes (simple cubic stack of equal density): {planes:.1f}; P at median: {plane_prob:.4f}")
print(f"Threshold (rough): {threshold:.0f} eV; "
      f"P(M below it): {cut_law(threshold):.4f}")
print(f"Channelling angle, rough: {channel:.1f} degrees")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV; kT/s: {kT/s:.1e}")
print("PASS")
```

Printed output:

```
Ion energy E = Tm: 50 keV; thickness x: 10 nm
Z: 13; mass: 26.98 u; m: 0.5; coefficient: 0.327
Lattice constant (rough): 0.405 nm; N: 60.21 nm^-3
Coulomb constant K: 243.35 eV nm; screening a: 0.01409 nm
Reduced energy eps: 1.4473
Cross-section constant C (m=1/2): 3.52207 eV nm^2
Potential constant kappa: 1.4274 eV nm^2
Frechet scale s: 359.8 eV; b: 0.08483
Frechet median, no cut: 748.9 eV
Quantile 0.1 with cut: 63.1 eV
Quantile 0.5 with cut: 594.5 eV
Quantile 0.9 with cut: 9947.1 eV
Largest CDF change by cut, 1-exp(-b): 0.0813
Simulation distance to Frechet, m=0.333: 0.0052
Simulation distance to Frechet, m=0.500: 0.0040
Simulation distance to Frechet, m=0.800: 0.0044
Simulation distance allowed: 0.0148
Cut simulation to cut law: 0.0075
Cut simulation to uncut Frechet: 0.0823
Mean largest recoil: 3469 eV
Simulated mean: 3336 +- 51 eV
Mean nuclear loss in layer: 4242 eV
Share carried by largest recoil: 0.818
Dose: 1e+14 cm^-2; cell side: 30 nm; ions: 900
Uncut scale for these ions: 291.4 MeV
Mean gap Tm-M, exponential law: 1310 eV
Median M for these ions, power law at constant E: 49.10 keV
Median gap: 896 eV; exponential law: 908 eV
NEGLECTED EFFECTS
Median with fitted Thomas-Fermi scattering function: 788.5 eV
P(M > 100 eV): power 0.8367, screened 0.9010; local m 0.429
P(M > 1000 eV): power 0.4025, screened 0.4467; local m 0.545
P(M > 10000 eV): power 0.0995, screened 0.0851; local m 0.709
Electronic loss in layer: 2222 eV
Total mean loss / E: 0.1293
Rise of s if every ion lost the full mean energy (overstates slowing): 7.0 %
Path lengthening, small-angle formula (about half the true mean at constant E): 2.1 %
Atomic planes (simple cubic stack of equal density): 39.2; P at median: 0.4969
Threshold (rough): 25 eV; P(M below it): 0.0245
Channelling angle, rough: 5.9 degrees
kT at 300 K: 0.0259 eV; kT/s: 7.2e-05
PASS
```
